\section*{Quadrupole-split levels of a $J=1$ pair in solid hydrogen}

\subsection*{1. Premises and conventions}

\begin{itemize}
\item[P1.] Each molecule is a rigid rotor: two protons (spin-$\tfrac12$ fermions of mass $m_p$) a distance $d$ apart, with the axis along the unit vector $\mathbf n=(\theta,\phi)$. The moment of inertia is $m_pd^2/2$, so the rotational energy is $BJ(J+1)$ with $B=\hbar^2/(m_pd^2)$. The electronic and vibrational factors of the wave function are fixed and invariant under exchange of the protons.
\item[P2.] Two molecules with $J=1$ occupy neighbouring sites a distance $R$ apart. The $z$ axis runs from site 1 to site 2. The centre-of-mass orbitals $\chi_1,\chi_2$ do not overlap, there is no tunnelling, and the interaction is evaluated at the site positions. All other sites hold molecules with $J=0$.
\item[P3.] The charge density $\rho$ of a molecule is neutral, symmetric about $\mathbf n$ and symmetric under inversion through the centre. It turns rigidly with $\mathbf n$ and lies within a sphere of radius less than $R/2$.
\item[P4.] The orientation-dependent interaction of two molecules is the first nonvanishing term of the multipole expansion of their Coulomb energy. Any further effect of the surroundings is represented by an axial one-molecule potential of strength $V_2$. No term acts on the nuclear spins.
\item[P5.] Both potentials are treated in first-order degenerate perturbation theory: $\Gamma\ll B$ and $|V_2|\ll B$, with the pair coupling $\Gamma$ defined in Section 7.
\end{itemize}

Units are SI, $e$ is the elementary charge, and angular momenta are in units of $\hbar$. Spherical harmonics and Clebsch--Gordan coefficients $\langle j_1m_1;j_2m_2|jm\rangle$ carry Condon--Shortley phases. Repeated Cartesian indices are summed. The quadrupole moment $Q$, an area, is defined by
\begin{equation}
eQ=\int\rho(\mathbf r)\,r^2P_2(\hat{\mathbf r}\cdot\mathbf n)\,d^3r,
\qquad P_2(x)=\tfrac12(3x^2-1).
\label{eq:Q}
\end{equation}

\subsection*{2. Identical nuclei in one molecule}

Exchanging the protons reverses $\mathbf n$ and swaps their spins. The rotational function obeys $Y_{Jm}(-\mathbf n)=(-1)^JY_{Jm}(\mathbf n)$. The spin triplet ($I=1$) is symmetric and the singlet ($I=0$) antisymmetric, so the spin function acquires the factor $(-1)^{I+1}$. By P1 nothing else changes. Antisymmetry requires
\begin{equation}
(-1)^J(-1)^{I+1}=-1 .
\end{equation}
Hence even $J$ goes with $I=0$ (para) and odd $J$ with $I=1$ (ortho). A $J=1$ molecule has three orientational states $m=0,\pm1$, each with three nuclear-spin states $\mu=0,\pm1$.

A spin-independent potential is symmetric in the two protons and therefore even in $\mathbf n$. It has no matrix elements between even and odd $J$. The nearest level to which it can couple $J=1$ is $J=3$, higher by $12B-2B=10B$. This is the gap behind P5. In first order the potentials are replaced by their matrices within $J=1$. Energies are measured from the unperturbed value, $2B$ per molecule.

\subsection*{3. Two identical molecules}

Exchanging two whole molecules exchanges two pairs of protons and two pairs of electrons. The sign is $(-1)^4=1$: the molecules are bosons. Let $a^\dagger_{im\mu}$ create a $J=1$ molecule in the orbital $\chi_i$. Since $\chi_1$ and $\chi_2$ are orthogonal,
\begin{equation}
[a_{im\mu},a^\dagger_{i'm'\mu'}]=\delta_{ii'}\delta_{mm'}\delta_{\mu\mu'},
\qquad [a_{im\mu},a_{i'm'\mu'}]=0 .
\end{equation}
The states with one molecule on each site are
\begin{equation}
a^\dagger_{1m_1\mu_1}a^\dagger_{2m_2\mu_2}|\mathrm{vac}\rangle .
\label{eq:states}
\end{equation}
The overlap of two such states has a direct and an exchange contraction. The exchange contraction pairs operators of different sites and vanishes. The $9\times9=81$ states \eqref{eq:states} are therefore orthonormal, and Bose symmetry removes none of them.

The exchange matrix element of the interaction $V$ contains the product $\chi_1^*\chi_2$ at one point, which is zero by P2. On the states \eqref{eq:states} the interaction is then
\begin{equation}
\hat V=\sum\langle m_1',m_2'|V|m_1,m_2\rangle\,
a^\dagger_{1m_1'\mu_1}a^\dagger_{2m_2'\mu_2}a_{2m_2\mu_2}a_{1m_1\mu_1},
\end{equation}
summed over all $m$ and $\mu$ labels. It conserves $\mu_1$ and $\mu_2$ and does not depend on them. The problem reduces to a $9\times9$ matrix in the orientational states $|m_1,m_2\rangle$, each eigenvector of which carries a ninefold nuclear-spin degeneracy.

\subsection*{4. The quadrupole--quadrupole interaction}

Measure $\mathbf r_1$ and $\mathbf r_2$ from the two centres, and let $\mathbf R$ point from site 1 to site 2. The Coulomb energy is
\begin{equation}
V_C=\frac1{4\pi\varepsilon_0}\iint
\frac{\rho_1(\mathbf r_1)\rho_2(\mathbf r_2)}{|\mathbf R+\mathbf r_2-\mathbf r_1|}\,d^3r_1\,d^3r_2 .
\end{equation}
By P3, $r_1+r_2<R$, so the Taylor series converges ($\nabla$ acts on $\mathbf R$):
\begin{equation}
\frac1{|\mathbf R+\mathbf r_2-\mathbf r_1|}
=\sum_{k,l\ge0}\frac{(-\mathbf r_1\cdot\nabla)^k(\mathbf r_2\cdot\nabla)^l}{k!\,l!}\,\frac1R .
\end{equation}
Terms with $k=0$ or $l=0$ integrate to zero by neutrality, and terms with odd $k$ or odd $l$ by inversion symmetry. The first surviving term has $k=l=2$.

Axial symmetry fixes the form of the second moments:
\begin{equation}
\int\rho\,r_ar_b\,d^3r=A\,n_an_b+\beta\,\delta_{ab}.
\end{equation}
Insertion in \eqref{eq:Q} gives $eQ=\tfrac32(A+\beta)-\tfrac12(A+3\beta)=A$. The part $\beta\,\delta_{ab}$ produces $\nabla^2(1/R)=0$ and drops out. Thus
\begin{equation}
V=\frac{e^2Q^2}{4\pi\varepsilon_0}\,\frac14\,
(\mathbf n_1\cdot\nabla)^2(\mathbf n_2\cdot\nabla)^2\frac1R .
\end{equation}
With $\mathbf u=\mathbf R/R$, repeated use of $\partial_aR=u_a$ and $\partial_au_b=(\delta_{ab}-u_au_b)/R$ gives
\begin{equation}
\begin{split}
R^5\,\partial_a\partial_b\partial_c\partial_d\frac1R
={}&105\,u_au_bu_cu_d-15\,(\delta_{ab}u_cu_d+\cdots)\\
&+3\,(\delta_{ab}\delta_{cd}+\delta_{ac}\delta_{bd}+\delta_{ad}\delta_{bc}).
\end{split}
\end{equation}
The first bracket has six terms, one for each choice of the index pair on $\delta$. Put $x_i=\mathbf n_i\cdot\mathbf u=\cos\theta_i$ and $x_{12}=\mathbf n_1\cdot\mathbf n_2$. Contraction with $n_{1a}n_{1b}n_{2c}n_{2d}$ turns the three groups into $105x_1^2x_2^2$, $-15(x_1^2+x_2^2+4x_1x_2x_{12})$ and $3(1+2x_{12}^2)$. Therefore
\begin{equation}
V=\frac{3\kappa}4\left[1-5x_1^2-5x_2^2+35x_1^2x_2^2-20x_1x_2x_{12}+2x_{12}^2\right],
\qquad \kappa=\frac{e^2Q^2}{4\pi\varepsilon_0R^5}.
\end{equation}

Now write $x_{12}=x_1x_2+s_1s_2\cos\varphi$, with $s_i=\sin\theta_i$ and $\varphi=\phi_1-\phi_2$. Use $2\cos^2\varphi=1+\cos2\varphi$ and $s_i^2=1-x_i^2$. The terms free of $\varphi$ collect into $2-6x_1^2-6x_2^2+18x_1^2x_2^2$, which factorises:
\begin{equation}
V=\frac{3\kappa}4\left[2(3x_1^2-1)(3x_2^2-1)-16\,s_1x_1s_2x_2\cos\varphi+s_1^2s_2^2\cos2\varphi\right].
\label{eq:angles}
\end{equation}
Introduce $C_q=\sqrt{4\pi/5}\,Y_{2q}$. With $x=\cos\theta$ and $s=\sin\theta$,
\begin{equation}
C_0=P_2(x),\qquad
C_{\pm1}=\mp\sqrt{\tfrac32}\,sx\,e^{\pm i\phi},\qquad
C_{\pm2}=\sqrt{\tfrac38}\,s^2e^{\pm2i\phi}.
\end{equation}
The product $C_1(\mathbf n_1)C_{-1}(\mathbf n_2)$ plus its complex conjugate equals $-3s_1x_1s_2x_2\cos\varphi$. The product $C_2(\mathbf n_1)C_{-2}(\mathbf n_2)$ plus its complex conjugate equals $\tfrac34s_1^2s_2^2\cos2\varphi$. Comparison with \eqref{eq:angles} gives
\begin{equation}
V=\kappa\sum_{q=-2}^{2}w_q\,C_q(\mathbf n_1)\,C_{-q}(\mathbf n_2),
\qquad w_0=6,\quad w_{\pm1}=4,\quad w_{\pm2}=1 .
\label{eq:V}
\end{equation}

\subsection*{5. Matrix elements within $J=1$}

The rotor states $|m\rangle$ are
\begin{equation}
Y_{10}=\sqrt{\frac3{4\pi}}\,x,\qquad
Y_{1,\pm1}=\mp\sqrt{\frac3{8\pi}}\,s\,e^{\pm i\phi}.
\end{equation}
In $\langle m'|C_q|m\rangle$ the integral over $\phi$ is $2\pi$ for $m'=m+q$ and zero otherwise. The remaining integrals are polynomial:
\begin{align}
\langle0|C_0|0\rangle&=\frac32\int_{-1}^1x^2P_2(x)\,dx=\frac25,\\
\langle\pm1|C_0|\pm1\rangle&=\frac34\int_{-1}^1(1-x^2)P_2(x)\,dx=-\frac15,\\
\langle1|C_1|0\rangle=-\langle0|C_1|{-1}\rangle&=\frac{3\sqrt3}4\int_{-1}^1x^2(1-x^2)\,dx=\frac{\sqrt3}5,\\
\langle1|C_2|{-1}\rangle&=-\frac34\sqrt{\frac38}\int_{-1}^1(1-x^2)^2\,dx=-\frac{\sqrt6}5 .
\end{align}
Let $T_q$ be the matrix of $C_q$, with rows and columns in the order $m=1,0,-1$:
\begin{equation}
T_0=\frac15\begin{pmatrix}-1&0&0\\0&2&0\\0&0&-1\end{pmatrix},\quad
T_1=\frac{\sqrt3}5\begin{pmatrix}0&1&0\\0&0&-1\\0&0&0\end{pmatrix},\quad
T_2=-\frac{\sqrt6}5\begin{pmatrix}0&0&1\\0&0&0\\0&0&0\end{pmatrix}.
\label{eq:T}
\end{equation}
From $C_{-q}=(-1)^qC_q^*$ follows $T_{-q}=(-1)^qT_q^\dagger$. In particular $\langle0|C_{-1}|1\rangle=-\sqrt3/5$, $\langle-1|C_{-1}|0\rangle=\sqrt3/5$ and $\langle-1|C_{-2}|1\rangle=-\sqrt6/5$.

\subsection*{6. One molecule in an axial field}

Take the quantisation axis along the axis of the field, and expand the potential in Legendre polynomials $P_l(\cos\theta)$. Odd $l$ are absent because the potential is even in $\mathbf n$. The product $Y_{1m'}^*Y_{1m}$ is a quadratic polynomial in the components of $\mathbf n$, hence orthogonal to all harmonics with $l>2$. The term $l=0$ is a constant and is dropped. What remains is
\begin{equation}
U=V_2P_2(\cos\theta)\;\longrightarrow\;V_2T_0=\frac{V_2}5\,(2-3J_z^2).
\end{equation}
This matrix is diagonal, so
\begin{equation}
E_{m=0}=\frac25V_2,\qquad E_{m=\pm1}=-\frac15V_2,\qquad
E_{m=0}-E_{m=\pm1}=\frac35V_2 .
\label{eq:single}
\end{equation}
The mean of the three energies is zero. For $V_2>0$ the doublet lies lower, and for $V_2<0$ the singlet.

\subsection*{7. The pair matrix and its eigenvalues}

By \eqref{eq:V},
\begin{equation}
\langle m_1',m_2'|V|m_1,m_2\rangle
=\kappa\sum_qw_q\,(T_q)_{m_1'm_1}(T_{-q})_{m_2'm_2}.
\end{equation}
The term $q$ changes $m_1$ by $q$ and $m_2$ by $-q$. Hence $M=m_1+m_2$ is conserved, and the matrix splits into blocks of sizes $1,2,3,2,1$ for $M=2,1,0,-1,-2$. Define
\begin{equation}
\Gamma=\frac{6\kappa}{25}=\frac1{4\pi\varepsilon_0}\,\frac{6e^2Q^2}{25R^5}.
\label{eq:Gamma}
\end{equation}
In Gaussian units this reads $\Gamma=6e^2Q^2/(25R^5)$. It is positive for either sign of $Q$.

The diagonal elements come from $q=0$. With $t_0=2$ and $t_{\pm1}=-1$,
\begin{equation}
\langle m_1,m_2|V|m_1,m_2\rangle=6\kappa\,\frac{t_{m_1}}5\,\frac{t_{m_2}}5=\Gamma\,t_{m_1}t_{m_2}.
\end{equation}
The off-diagonal elements follow from \eqref{eq:T}, with $q=1$ in the first two lines and $q=2$ in the third:
\begin{align}
\langle1,0|V|0,1\rangle=\langle0,-1|V|{-1},0\rangle&=4\kappa\left(-\tfrac3{25}\right)=-2\Gamma,\\
\langle1,-1|V|0,0\rangle=\langle0,0|V|{-1},1\rangle&=4\kappa\cdot\tfrac3{25}=2\Gamma,\\
\langle1,-1|V|{-1},1\rangle&=\kappa\cdot\tfrac6{25}=\Gamma .
\end{align}
Hermiticity supplies the rest.

\emph{Blocks $M=\pm2$.} The single state $|\pm1,\pm1\rangle$ has energy $\Gamma$.

\emph{Blocks $M=\pm1$.} In the basis $|\pm1,0\rangle$, $|0,\pm1\rangle$,
\begin{equation}
V^{(\pm1)}=-2\Gamma\begin{pmatrix}1&1\\1&1\end{pmatrix}.
\end{equation}
The symmetric combination has energy $-4\Gamma$ and the antisymmetric one has energy $0$.

\emph{Block $M=0$.} In the basis $|1,-1\rangle$, $|0,0\rangle$, $|{-1},1\rangle$,
\begin{equation}
V^{(0)}=\Gamma\begin{pmatrix}1&2&1\\2&4&2\\1&2&1\end{pmatrix}=\Gamma\,vv^{\mathsf T},
\qquad v=\begin{pmatrix}1\\2\\1\end{pmatrix}.
\label{eq:M0}
\end{equation}
The vector $v$ has energy $\Gamma\,v^{\mathsf T}v=6\Gamma$. The two-dimensional space orthogonal to $v$ has energy $0$.

\subsection*{8. Classification by total rotational angular momentum}

Let $\mathbf F=\mathbf J_1+\mathbf J_2$, with $F=0,1,2$ and eigenstates $\Psi_{F,M}$. For one molecule $J_-|1\rangle=\sqrt2\,|0\rangle$ and $J_-|0\rangle=\sqrt2\,|{-1}\rangle$. Applying $F_-=J_{1-}+J_{2-}$ repeatedly to $|1,1\rangle$ and normalising gives
\begin{align}
\Psi_{2,\pm2}&=|\pm1,\pm1\rangle,\\
\Psi_{2,\pm1}&=\tfrac1{\sqrt2}\left(|\pm1,0\rangle+|0,\pm1\rangle\right),\\
\Psi_{2,0}&=\tfrac1{\sqrt6}\left(|1,-1\rangle+2|0,0\rangle+|{-1},1\rangle\right).
\end{align}
The state with $M=1$ orthogonal to $\Psi_{2,1}$ heads the multiplet $F=1$. The state with $M=0$ orthogonal to $\Psi_{2,0}$ and $\Psi_{1,0}$ has $F=0$:
\begin{align}
\Psi_{1,\pm1}&=\pm\tfrac1{\sqrt2}\left(|\pm1,0\rangle-|0,\pm1\rangle\right),\\
\Psi_{1,0}&=\tfrac1{\sqrt2}\left(|1,-1\rangle-|{-1},1\rangle\right),\\
\Psi_{0,0}&=\tfrac1{\sqrt3}\left(|1,-1\rangle-|0,0\rangle+|{-1},1\rangle\right).
\end{align}
These are eigenvectors of the blocks of Section 7: $\Psi_{2,0}$ is parallel to $v$, while $\Psi_{1,0}$ and $\Psi_{0,0}$ are orthogonal to it. Under P1--P5, with $V_2=0$, the levels of the pair are
\begin{equation}
E_{F,M}=\begin{cases}
6\Gamma,&F=2,\ M=0,\\
\Gamma,&F=2,\ M=\pm2,\\
0,&F=0\text{ and }F=1,\\
-4\Gamma,&F=2,\ M=\pm1 .
\end{cases}
\label{eq:levels}
\end{equation}
From top to bottom the orientational degeneracies are $1,2,4,2$. With nuclear spin they are $9,18,36,18$, which sum to $81$. The lowest level lies $4\Gamma$ below the next, and the whole pattern spans $10\Gamma$.

\emph{Origin of the pattern.} The weights in \eqref{eq:V} are $w_q=\sqrt{70}\,\langle2q;2,-q|40\rangle$. So $V$ is the zero component of a tensor of rank 4 under joint rotations of $\mathbf n_1$ and $\mathbf n_2$. By the Wigner--Eckart theorem a nonzero element between multiplets $F$ and $F'$ requires $F+F'\ge4$, which forces $F=F'=2$. Thus $V$ annihilates the four states with $F=0,1$ and commutes with $\mathbf F^2$ within the nine-dimensional space. Inside $F=2$ the energies are proportional to
\begin{equation}
\langle2M;40|2M\rangle=\frac{(-1)^Mw_M}{3\sqrt{14}} .
\end{equation}
The value $E_{2,2}=\Gamma$ fixes the constant, so $E_{2,M}=(-1)^Mw_M\Gamma$, in agreement with \eqref{eq:levels}.

\emph{Sum rules.} The matrices \eqref{eq:T} are traceless and obey $\mathrm{Tr}(T_qT_{q'})=(-1)^q\tfrac6{25}\delta_{q',-q}$. Over the nine orientational states, therefore,
\begin{equation}
\mathrm{Tr}\,V=0,\qquad
\mathrm{Tr}\,V^2=\left(\frac{6\kappa}{25}\right)^2\sum_qw_q^2=70\,\Gamma^2 .
\end{equation}
The levels \eqref{eq:levels} satisfy both: $6+2-8=0$ and $36+2+32=70$.

\emph{Exchange symmetry.} Swapping $m_1$ and $m_2$ multiplies $\Psi_{F,M}$ by $(-1)^F$. The two nuclear spins $I=1$ couple in the same way to a total spin $I_t$, with swap factor $(-1)^{I_t}$. Bose symmetry then requires the factor
\begin{equation}
\tfrac1{\sqrt2}\left[\chi_1(\mathbf X)\chi_2(\mathbf X')+(-1)^{F+I_t}\chi_2(\mathbf X)\chi_1(\mathbf X')\right]
\end{equation}
in the centre-of-mass coordinates $\mathbf X,\mathbf X'$. It has unit norm for either sign. Every $F$ thus occurs with every $I_t$, as the count of Section 3 demands.

\subsection*{9. The pair in a field along its axis}

Let both molecules feel the same potential $U$, with its axis along $z$. The added term is diagonal in $|m_1,m_2\rangle$, with value $V_2(t_{m_1}+t_{m_2})/5$. This is $-2V_2/5$ if both projections are $\pm1$, $V_2/5$ if one is zero, and $4V_2/5$ if both are zero. Seven of the states $\Psi_{F,M}$ are built from products with a common value and remain eigenstates:
\begin{equation}
\begin{aligned}
E_{2,\pm2}&=\Gamma-\tfrac25V_2,&\qquad E_{2,\pm1}&=-4\Gamma+\tfrac15V_2,\\
E_{1,0}&=-\tfrac25V_2,&E_{1,\pm1}&=\tfrac15V_2 .
\end{aligned}
\label{eq:field}
\end{equation}
The multiplet $F=1$ splits by $3V_2/5$, like the single molecule in \eqref{eq:single} but in the reverse order.

The states $\Psi_{2,0}$ and $\Psi_{0,0}$ mix. In the basis $(|1,-1\rangle+|{-1},1\rangle)/\sqrt2$, $|0,0\rangle$, equation \eqref{eq:M0} and the field give the matrix
\begin{equation}
\begin{pmatrix}2\Gamma-\tfrac25V_2&2\sqrt2\,\Gamma\\[2pt]2\sqrt2\,\Gamma&4\Gamma+\tfrac45V_2\end{pmatrix}.
\end{equation}
Its diagonal elements have mean $3\Gamma+V_2/5$ and half-difference $\Gamma+3V_2/5$, so its eigenvalues are
\begin{equation}
E_\pm=3\Gamma+\tfrac15V_2\pm\sqrt{\left(\Gamma+\tfrac35V_2\right)^2+8\Gamma^2}.
\label{eq:mixed}
\end{equation}
At $V_2=0$ they reduce to $6\Gamma$ and $0$.

\subsection*{10. Dependence on density}

A neighbour with $J=0$ has $\langle C_q\rangle=0$ for every $q$, because $Y_{2q}$ averages to zero over the sphere. By \eqref{eq:V}, written for the axis joining it to either member of the pair, its quadrupole coupling to the pair vanishes in first order. The results above therefore hold for the pair embedded in the $J=0$ lattice of P2.

Two further premises fix the effect of compression: the lattice stays close packed, and $Q$ and $d$ do not change. The volume per molecule is $R^3/\sqrt2$, so the number density is $\nu=\sqrt2/R^3$ and $R\propto\nu^{-1/3}$. With $R_0$ and $\Gamma_0$ the values at a reference density $\nu_0$, equation \eqref{eq:Gamma} gives
\begin{equation}
R=R_0\left(\frac{\nu_0}{\nu}\right)^{1/3},\qquad
\Gamma=\Gamma_0\left(\frac{\nu}{\nu_0}\right)^{5/3}.
\label{eq:scale}
\end{equation}
For $V_2=0$, compression stretches the pattern \eqref{eq:levels} by this factor and leaves the eigenvectors unchanged.

Let the nine orientational states be in thermal equilibrium at temperature $T$, with $V_2=0$. The common nuclear-spin degeneracy cancels from the Boltzmann weights. The lowest level has the population
\begin{equation}
p=\frac{2e^{4y}}{2e^{4y}+4+2e^{-y}+e^{-6y}},\qquad y=\frac{\Gamma}{k_BT},
\label{eq:p}
\end{equation}
which depends on density and temperature through the combination $\nu^{5/3}/T$.

\subsection*{11. Numerical illustration: a model of compressed solid H$_2$}

Take the assumed parameters $Q=0.5\,a_0^2$ ($a_0$ is the Bohr radius), $d=0.075$ nm and $R_0=0.38$ nm. All numbers below belong to this model. They give $B=7.38$ meV and $\nu_0=25.8$ nm$^{-3}$, and from \eqref{eq:Gamma}
\begin{equation}
\Gamma_0=0.0855\ \mathrm{meV},\qquad \Gamma_0/k_B=0.992\ \mathrm K .
\end{equation}
Compress to $\nu_1=2\,\nu_0$. By \eqref{eq:scale} the spacing falls to $0.302$ nm and the coupling grows by the factor $3.17$, to
\begin{equation}
\Gamma_1=0.271\ \mathrm{meV},\qquad \Gamma_1/k_B=3.15\ \mathrm K .
\end{equation}
At this density take also an assumed axial field $V_2=0.1$ meV along the pair axis. By \eqref{eq:single} it splits a single $J=1$ molecule by $0.0600$ meV. The small parameters of P5 are $\Gamma_1/B=0.037$ and $V_2/B=0.014$, both below $1/20$.

The table lists the pair energies in meV from \eqref{eq:levels}, \eqref{eq:field} and \eqref{eq:mixed}. In its last column the rows $(2,0)$ and $(0,0)$ stand for the mixed states $E_+$ and $E_-$.

\begin{center}
\begin{tabular}{lrrr}
\hline
$(F,M)$ & $\nu_0$, no field & $\nu_1$, no field & $\nu_1$, with field\\
\hline
$(2,0)$ & $0.513$ & $1.629$ & $1.671$\\
$(2,\pm2)$ & $0.086$ & $0.271$ & $0.231$\\
$(1,\pm1)$ & $0$ & $0$ & $0.020$\\
$(0,0)$ & $0$ & $0$ & $-0.002$\\
$(1,0)$ & $0$ & $0$ & $-0.040$\\
$(2,\pm1)$ & $-0.342$ & $-1.086$ & $-1.066$\\
\hline
\end{tabular}
\end{center}

Without the field, the compression widens the gap $4\Gamma$ above the lowest level from $0.342$ meV to $1.09$ meV. At $T=4$ K, equation \eqref{eq:p} then gives a population of the level $F=2$, $M=\pm1$ that rises from $0.482$ to $0.905$.